# Why Townsend Electrons Oscillate in Space, and What Damps Them: test program

```python
# Spatial oscillations of steady-state Townsend electrons.
# Result under test: modes exp(kappa x), s = kappa/(eE), obey
#   < exp(-s L) > = 1,  L = energy lost in one excitation cycle,
# so period = mean(L)/(eE) and the amplitude falls per period by
# exp(-gamma), gamma = 2 pi^2 var(L)/mean(L)^2 for small spread.
# Sharp threshold U1, elastic loss only: mean elastic loss
#   delta = (2/3)(m/M)(N sigma_m/(eE))^2 U1^3, variance delta^2/2.
# Energies in eV, lengths in m, field in V/m (so eE is in eV/m).
# f: isotropic part of the distribution, u: kinetic energy,
# w = u - eE x: total energy.
import numpy as np
from scipy import constants as const
from scipy.signal import find_peaks

TORR = const.torr
TEMPERATURE = 300.0
PRESSURE = 1.0 * TORR
N = PRESSURE / (const.k * TEMPERATURE)
SIGMA_M = 2e-20
SIGMA_X = 1e-22
NS = N * SIGMA_M
MASS_RATIO = const.m_e / (20 * const.atomic_mass)
U1, U2 = 17.0, 19.0
FIELD = 150.0
H = 0.1            # energy cell, eV
TOP = 40.0         # upper end of the energy grid, eV
KT = const.k * TEMPERATURE / const.e


def collision_rate(u, channel):
    """u N sigma(u); channel = (loss, step, slope above threshold)."""
    loss, step, slope = channel
    return np.where(u > loss, u * N * (step + slope * (u - loss)), 0.0)


def kinetic_matrices(field, channels, top=TOP, wall=False,
                     elastic=1.0, kt=0.0):
    """Finite volumes: (a0 + s a1 + s^2 a2) F = 0 for a spatial mode.
    wall=True: all electrons reaching the top edge restart at u=0."""
    n = int(round(top / H))
    edge = H * np.arange(n + 1)
    u = edge[:-1] + H / 2
    slope = np.zeros((n + 1, n))
    mean = np.zeros((n + 1, n))
    for i in range(1, n):
        slope[i, i - 1], slope[i, i] = -1 / H, 1 / H
        mean[i, i - 1] = mean[i, i] = 0.5
    slope[n, n - 1] = -2 / H
    diffusion = field**2 * edge / (3 * NS)
    drag = elastic * 2 * MASS_RATIO * NS * edge**2
    flux0 = diffusion[:, None] * slope
    flux1 = diffusion[:, None] * mean
    if wall:
        flux0[0] = flux0[n]
    upper, lower = np.eye(n, n + 1, k=1), np.eye(n, n + 1)
    div, avg = (upper - lower) / H, (upper + lower) / 2
    a0 = div @ (flux0 + drag[:, None] * (mean + kt * slope))
    a1 = avg @ flux0 + div @ flux1
    a2 = avg @ flux1
    for ch in channels:
        m = int(round(ch[0] / H))
        rate = collision_rate(u, ch)
        a0 = a0 - np.diag(rate) + np.diag(rate[m:], k=m)
    return u, a0, a1, a2


def spatial_mode(matrices, guess):
    """Root s nearest the guess, by nonlinear inverse iteration."""
    u, a0, a1, a2 = matrices
    s = complex(guess)
    x = np.exp(-s * u - (u / U1)**2)
    x = x / np.linalg.norm(x)
    for count in range(60):
        y = np.linalg.solve(a0 + s * a1 + s * s * a2,
                            (a1 + 2 * s * a2) @ x)
        step = np.vdot(x, x) / np.vdot(x, y)
        x = y / np.linalg.norm(y)
        if count >= 2:
            s = s - step
            if abs(step) < 1e-10:
                return s
    raise RuntimeError("mode iteration did not converge")


def damping(s):
    """Exponent gamma of the amplitude loss per period."""
    return -2 * np.pi * s.real / abs(s.imag)


def branching(field, channels, which):
    """Chance that an electron at u=U1 next excites channel 'which'."""
    u, b, _, _ = kinetic_matrices(field, [], elastic=0.0)
    rates = [collision_rate(u, ch) for ch in channels]
    chance = np.linalg.solve(b - np.diag(sum(rates)), -rates[which])
    i = int(round(U1 / H))
    return 0.5 * (chance[i - 1] + chance[i])


def uniform_state(matrices):
    """Null vector of the spatially uniform kinetic equation."""
    return np.abs(np.linalg.svd(matrices[1])[2][-1])


def monte_carlo_cycle(top, count, rng):
    """Real flights and isotropic collisions from u=0 to u=top.
    Units: mean free path 1, force 1, mass 1, so u equals z.
    Returns sum of u over collisions and sideways displacement."""
    z, vz, y, vy, heat = (np.zeros(count) for _ in range(5))
    max_rate = np.sqrt(2 * 1.4 * top)
    heats, sides = [], []
    while z.size:
        dt = rng.exponential(1 / max_rate, z.size)
        z = z + vz * dt + dt**2 / 2
        y = y + vy * dt
        vz = vz + dt
        v = np.sqrt(2 * np.maximum(z, 0))
        hit = rng.random(z.size) < v / max_rate
        heat = heat + np.where(hit, z, 0)
        c = 2 * rng.random(z.size) - 1
        phi = 2 * np.pi * rng.random(z.size)
        vz = np.where(hit, v * c, vz)
        vy = np.where(hit, v * np.sqrt(1 - c**2) * np.cos(phi), vy)
        done = z >= top
        if done.any():
            heats.append(heat[done])
            sides.append(y[done])
            keep = ~done
            z, vz, y = z[keep], vz[keep], y[keep]
            vy, heat = vy[keep], heat[keep]
    return np.concatenate(heats), np.concatenate(sides)


def excitation_profile(field, channels, cells):
    """March down in total energy from a source that starts at
    x=0, u=0 and has a small width in x.
    Returns the excitation rate on the grid eE x = H*(j+1/2)."""
    u, b, _, _ = kinetic_matrices(field, [], elastic=0.0)
    n = u.size
    rates = [collision_rate(u, ch) for ch in channels]
    shifts = [int(round(ch[0] / H)) for ch in channels]
    total = sum(rates)
    drag = 2 * MASS_RATIO * NS * u**2
    inverse = np.linalg.inv(np.diag(total + 1.5 * drag / H) - b)
    f = np.zeros((cells, n))
    profile = np.zeros(cells + n)
    for k in range(cells):
        rhs = np.zeros(n)
        if k < 20:
            rhs[0] = np.sin(np.pi * (k + 0.5) / 20)**2
        if k >= 1:
            rhs[:-1] += 2 * (drag * f[k - 1])[1:] / H
        if k >= 2:
            rhs[:-2] -= 0.5 * (drag * f[k - 2])[2:] / H
        for rate, m in zip(rates, shifts):
            if k >= m:
                rhs[:-m] += (rate * f[k - m])[m:]
        f[k] = inverse @ rhs
        profile[k:k + n] += total * f[k]
    return profile[:cells]


one = [(U1, SIGMA_X, 0.0)]
two = [(U1, SIGMA_X, 0.0), (U2, SIGMA_X, 0.0)]

# 1. Microscopic check of the elastic loss statistics. The finite
# mean free path shifts the wall by a few percent of the cycle, and
# the sample is finite; the tolerances allow for both.
mc_top = 40.0
heat, side = monte_carlo_cycle(mc_top, 6000, np.random.default_rng(5))
mc_mean = heat.mean() / (mc_top**3 / 3)
mc_var = heat.var() / heat.mean()**2
mc_side = np.mean(side**2) / (mc_top**2 / 2)
assert abs(mc_mean - 1) < 0.12
assert abs(mc_var - 0.5) < 0.08
assert abs(mc_side - 1) < 0.12

# 2. One loss, no elastic loss: undamped, period U1/(eE).
s_ladder = spatial_mode(kinetic_matrices(FIELD, one, elastic=0.0),
                        2j * np.pi / (1.01 * U1))
ladder_loss = 2 * np.pi / s_ladder.imag
assert abs(ladder_loss / U1 - 1) < 1e-3
assert abs(damping(s_ladder)) < 1e-3

# 3. Sharp threshold with elastic loss: leading-order law at small
# delta/U1; the tolerance covers the next order in delta/U1.
wall_rows = []
for eps in (0.02, 0.04):
    field = NS * U1 * np.sqrt(2 * MASS_RATIO / (3 * eps))
    s = spatial_mode(kinetic_matrices(field, [], top=U1, wall=True),
                     2j * np.pi / (U1 * (1 + eps)))
    shift = (2 * np.pi / s.imag - U1) / (eps * U1)
    ratio = damping(s) / (np.pi * eps)**2
    wall_rows.append((eps, shift, ratio))
    assert abs(shift - 1) < 0.08
    assert abs(ratio - 1) < 0.06

# 4. Two losses, no elastic loss: renewal root against the mode.
p = branching(FIELD, two, 1)
m_two = kinetic_matrices(FIELD, two, elastic=0.0)
f_two = uniform_state(m_two)
r1, r2 = [np.sum(collision_rate(m_two[0], c) * f_two) for c in two]
assert abs(p - r2 / (r1 + r2)) < 0.01
mean_two = U1 + p * (U2 - U1)
s_two = spatial_mode(m_two, 2j * np.pi / mean_two)
root = 2j * np.pi / mean_two
for _ in range(30):
    e1, e2 = (1 - p) * np.exp(-root * U1), p * np.exp(-root * U2)
    root += (e1 + e2 - 1) / (U1 * e1 + U2 * e2)
g_two = damping(s_two)
g_two_formula = 2 * np.pi**2 * p * (1 - p) * (U2 - U1)**2 / mean_two**2
assert abs(s_two - root) < 0.01 * abs(root)
assert abs(g_two / damping(root) - 1) < 0.05
assert abs(g_two / g_two_formula - 1) < 0.08

# 5. Commensurate losses 12 and 18 eV keep an undamped 6 eV ladder,
# while the 12 eV fundamental is damped.
pair = [(12.0, SIGMA_X, 0.0), (18.0, SIGMA_X, 0.0)]
m_pair = kinetic_matrices(FIELD, pair, elastic=0.0)
s_fine = spatial_mode(m_pair, 2j * np.pi / 6.02)
s_coarse = spatial_mode(m_pair, 2j * np.pi / 12.1)
assert abs(2 * np.pi / s_fine.imag - 6) < 0.02
assert abs(damping(s_fine)) < 1e-3
assert damping(s_coarse) > 0.01

# 6. Example: elastic loss alone, then with the second channel.
delta = 2 / 3 * MASS_RATIO * (NS / FIELD)**2 * U1**3
g_formula = (np.pi * delta / U1)**2
guess = 2j * np.pi / (U1 + delta)
g_wall = damping(spatial_mode(
    kinetic_matrices(FIELD, [], top=U1, wall=True), guess))
s_one = spatial_mode(kinetic_matrices(FIELD, one), guess)
g_one = damping(s_one)
g_strong = damping(spatial_mode(
    kinetic_matrices(FIELD, [(U1, 25 * SIGMA_X, 0.0)]), guess))
assert abs(g_strong / g_wall - 1) < 0.25
assert abs(g_strong / g_wall - 1) < abs(g_one / g_wall - 1)

m_full = kinetic_matrices(FIELD, two)
u_grid, f_full = m_full[0], uniform_state(m_full)
q1, q2 = [np.sum(collision_rate(u_grid, c) * f_full) for c in two]
elastic_power = np.sum(2 * MASS_RATIO * NS * u_grid**2 * f_full)
elastic_cycle = elastic_power / (q1 + q2)
p_full = q2 / (q1 + q2)
mean_loss = U1 + p_full * (U2 - U1) + elastic_cycle
s_full = spatial_mode(m_full, 2j * np.pi / mean_loss)
g_full = damping(s_full)
mode_loss = 2 * np.pi / s_full.imag
assert abs(mode_loss / mean_loss - 1) < 0.04
assert g_full > g_one > 0 and g_full > g_two > 0

# 7. The profile grown from the source must end in this mode.
cells = int(17 * mode_loss / H)
profile = excitation_profile(FIELD, two, cells)
j = np.arange(int(12 * mode_loss / H), cells)
wave = np.exp(s_full * H * (j - j[0]))
basis = np.column_stack([np.ones(j.size), wave.real, wave.imag])
coef = np.linalg.lstsq(basis, profile[j], rcond=None)[0]
amplitude = np.hypot(coef[1], coef[2])
misfit = np.sqrt(np.mean((profile[j] - basis @ coef)**2)) / amplitude
assert misfit < 0.05
peaks = find_peaks(profile[:int(6 * mode_loss / H)], distance=100)[0]
peaks = peaks[:4]

# 8. Rough estimates of neglected effects for the same example.
# The ionization slope is illustrative and far below that of neon,
# so the chance printed is no estimate for a neon discharge.
# The drag ratio is taken at u_mid and counts all electrons as
# slower than that, so it is an upper bound on the drag there.
# It leaves out the energy diffusion by electron-electron
# collisions, so it does not measure their effect on gamma.
g_warm = damping(spatial_mode(
    kinetic_matrices(FIELD, two, kt=KT), s_full))
ion = two + [(22.0, 0.0, 1.5e-23)]
p_ion = branching(FIELD, ion, 2)
n_e, coulomb_log, u_mid = 1e14, 10.0, U1 / 2
coulomb = (const.e / const.epsilon_0)**2 * n_e * coulomb_log
coulomb = coulomb / (8 * np.pi * u_mid)
drag_ratio = coulomb / (2 * MASS_RATIO * NS * u_mid)
overshoot = FIELD / (N * np.sqrt(3 * SIGMA_M * SIGMA_X))

cm = 100.0
print(f"pressure: {PRESSURE / TORR:.1f} Torr")
print(f"gas temperature: {TEMPERATURE:.0f} K")
print(f"gas density N: {N:.3e} m^-3")
print(f"field: {FIELD / cm:.2f} V/cm")
print(f"reduced field E/N: {FIELD / N * 1e21:.2f} Td")
print(f"momentum cross-section: {SIGMA_M:.1e} m^2")
print(f"each excitation cross-section: {SIGMA_X:.1e} m^2")
print(f"mass ratio m/M: {MASS_RATIO:.3e}")
print(f"losses U1, U2: {U1:.1f}, {U2:.1f} eV")
print(f"mean free path: {cm / NS:.3f} cm")
print(f"U1/(eE): {cm * U1 / FIELD:.2f} cm")
print(f"U1/(eE) over mean free path: {U1 * NS / FIELD:.1f}")
print(f"Monte Carlo mean loss / formula: {mc_mean:.3f}")
print(f"Monte Carlo variance / mean^2: {mc_var:.3f}")
print(f"Monte Carlo sideways <y^2> / formula: {mc_side:.3f}")
print(f"ladder test, period times eE: {ladder_loss:.4f} eV")
print(f"ladder test, gamma: {damping(s_ladder):.1e}")
for eps, shift, ratio in wall_rows:
    print(f"sharp threshold, delta/U1 = {eps:.2f}:")
    print(f"  period shift / delta: {shift:.3f}")
    print(f"  gamma / (pi delta/U1)^2: {ratio:.3f}")
print(f"12+18 eV, gamma of 6 eV ladder: {damping(s_fine):.1e}")
print(f"12+18 eV, gamma of 12 eV mode: {damping(s_coarse):.4f}")
print(f"example delta, sharp threshold: {delta:.3f} eV")
print(f"gamma elastic, closed form: {g_formula:.4f}")
print(f"gamma elastic, sharp threshold mode: {g_wall:.4f}")
print(f"gamma elastic, 25x excitation: {g_strong:.4f}")
print(f"gamma elastic, example excitation: {g_one:.4f}")
print(f"overshoot energy above U1: {overshoot:.2f} eV")
print(f"p of channel 2, no elastic loss: {p:.4f}")
print(f"gamma channel 2 only, mode: {g_two:.4f}")
print(f"gamma channel 2 only, formula: {g_two_formula:.4f}")
print(f"p of channel 2, with elastic loss: {p_full:.4f}")
print(f"elastic loss per cycle, full: {elastic_cycle:.3f} eV")
print(f"mean loss per cycle, full: {mean_loss:.3f} eV")
print(f"period times eE, full mode: {mode_loss:.3f} eV")
print(f"period, full: {cm * mode_loss / FIELD:.2f} cm")
print(f"gamma, full: {g_full:.4f}")
print(f"amplitude kept per period: {np.exp(-g_full):.3f}")
print(f"decay length: {cm * mode_loss / FIELD / g_full:.1f} cm")
for number, k in enumerate(peaks, 1):
    place = cm * H * (k + 0.5) / FIELD
    print(f"maximum {number}: x = {place:.2f} cm, "
          f"rate/far mean = {profile[k] / coef[0]:.3f}")
print(f"far profile misfit / amplitude: {misfit:.4f}")
print(f"gamma with gas at 300 K: {g_warm:.4f}")
print(f"ionization chance per cycle (small slope): {p_ion:.5f}")
print(f"electron density for drag estimate: {n_e:.0e} m^-3")
print(f"electron drag / elastic drag: {drag_ratio:.4f}")
print(f"sideways rms per cycle: {cm*U1/FIELD/np.sqrt(2):.2f} cm")
print("success")
```

Output:

```
pressure: 1.0 Torr
gas temperature: 300 K
gas density N: 3.219e+22 m^-3
field: 1.50 V/cm
reduced field E/N: 4.66 Td
momentum cross-section: 2.0e-20 m^2
each excitation cross-section: 1.0e-22 m^2
mass ratio m/M: 2.743e-05
losses U1, U2: 17.0, 19.0 eV
mean free path: 0.155 cm
U1/(eE): 11.33 cm
U1/(eE) over mean free path: 73.0
Monte Carlo mean loss / formula: 1.048
Monte Carlo variance / mean^2: 0.510
Monte Carlo sideways <y^2> / formula: 1.009
ladder test, period times eE: 16.9981 eV
ladder test, gamma: 1.7e-05
sharp threshold, delta/U1 = 0.02:
  period shift / delta: 1.014
  gamma / (pi delta/U1)^2: 1.010
sharp threshold, delta/U1 = 0.04:
  period shift / delta: 1.034
  gamma / (pi delta/U1)^2: 1.018
12+18 eV, gamma of 6 eV ladder: 6.9e-09
12+18 eV, gamma of 12 eV mode: 0.0623
example delta, sharp threshold: 1.655 eV
gamma elastic, closed form: 0.0935
gamma elastic, sharp threshold mode: 0.0941
gamma elastic, 25x excitation: 0.1065
gamma elastic, example excitation: 0.1700
overshoot energy above U1: 1.90 eV
p of channel 2, no elastic loss: 0.2087
gamma channel 2 only, mode: 0.0431
gamma channel 2 only, formula: 0.0430
p of channel 2, with elastic loss: 0.2001
elastic loss per cycle, full: 2.640 eV
mean loss per cycle, full: 20.040 eV
period times eE, full mode: 19.874 eV
period, full: 13.25 cm
gamma, full: 0.1949
amplitude kept per period: 0.823
decay length: 68.0 cm
maximum 1: x = 14.17 cm, rate/far mean = 3.649
maximum 2: x = 27.37 cm, rate/far mean = 2.708
maximum 3: x = 40.70 cm, rate/far mean = 2.226
maximum 4: x = 54.03 cm, rate/far mean = 1.932
far profile misfit / amplitude: 0.0013
gamma with gas at 300 K: 0.2004
ionization chance per cycle (small slope): 0.00417
electron density for drag estimate: 1e+14 m^-3
electron drag / elastic drag: 0.0051
sideways rms per cycle: 8.01 cm
success
```
